# Tilt of a coherent epitaxial film on a miscut substrate

## Definitions and conventions

A substrate has a family of lattice planes, here (001), with spacing $d_s$ and unit normal $\mathbf z$. Its macroscopic surface has the outward unit normal $\mathbf n$. The miscut $\alpha$, with $0<\alpha<90^\circ$, is the angle between them, and the unit vector $\mathbf e\perp\mathbf z$ gives the miscut direction:

$$\mathbf n=\sin\alpha\,\mathbf e+\cos\alpha\,\mathbf z. \tag{1}$$

The surface therefore descends towards $+\mathbf e$. It consists of (001) terraces separated by steps.

The mean film lattice is obtained from the substrate lattice by a linear map $F$: a substrate lattice vector $\mathbf v$ becomes the film lattice vector $F\mathbf v$. "Mean" signifies that the periodic distortion caused by individual steps has been averaged out. The film is coherent if every vector $\mathbf t$ lying in the macroscopic surface is unchanged, $F\mathbf t=\mathbf t$. The substrate is taken as rigid.

Let $d_f$ be the true spacing of the film planes that continue the (001) planes, and let $p$ be their spacing measured along $\mathbf z$, the substrate plane normal. The perpendicular mismatch is

$$\varepsilon_\perp=\frac{p}{d_s}-1. \tag{2}$$

The tilt $\tau$ is the angle from $\mathbf z$ to the film plane normal, counted positive when the film normal turns away from $\mathbf n$. The result is

$$\boxed{\tan\tau=\varepsilon_\perp\tan\alpha} \tag{3}$$

With definition (2) this is an exact consequence of coherence. If $\varepsilon_\perp$ is replaced by the value for a film on an unmiscut surface, (3) becomes a leading-order formula, whose correction is derived below.

## The step picture

A step of height $s$ occurs once per terrace length $L=s/\tan\alpha$. Follow one film plane across a step in the downhill direction. Beyond the step, a substrate block of height $s$ has been replaced by film containing the same number of planes, whose height is $(1+\varepsilon_\perp)s$. The film plane is raised by $\varepsilon_\perp s$ per step, so its mean slope along $+\mathbf e$ is

$$\frac{\varepsilon_\perp s}{L}=\varepsilon_\perp\tan\alpha .$$

For $\varepsilon_\perp>0$ the planes rise towards $+\mathbf e$ and their normal leans towards $-\mathbf e$, away from $\mathbf n$. For $\varepsilon_\perp<0$ both signs reverse. This argument gives the mechanism, but it does not say whether a sideways shear of the film changes the answer. The next derivation settles that.

## Derivation from coherence

Any vector can be split as $\mathbf v=\mathbf t+(\mathbf n\cdot\mathbf v)\mathbf n$, with $\mathbf t$ in the surface. Since $F\mathbf t=\mathbf t$,

$$F\mathbf v=\mathbf t+(\mathbf n\cdot\mathbf v)F\mathbf n=\mathbf v+(\mathbf n\cdot\mathbf v)\,\mathbf b,\qquad \mathbf b=F\mathbf n-\mathbf n .$$

Hence

$$F=I+\mathbf b\,\mathbf n^{T}. \tag{4}$$

Coherence leaves the three components of $\mathbf b$ free; elasticity will fix them. The inverse is

$$F^{-1}=I-\frac{\mathbf b\,\mathbf n^{T}}{1+\mathbf b\cdot\mathbf n},$$

because in the product $FF^{-1}$ the coefficient of $\mathbf b\,\mathbf n^T$ is $1-(1+\mathbf b\cdot\mathbf n)/(1+\mathbf b\cdot\mathbf n)=0$.

The substrate planes are $\mathbf g_s\cdot\mathbf x_s=m$, with integer $m$ and $\mathbf g_s=\mathbf z/d_s$. A film point is $\mathbf x=F\mathbf x_s$, so the film planes satisfy $\mathbf g_s\cdot F^{-1}\mathbf x=m$. This reads $\mathbf g_f\cdot\mathbf x=m$ with

$$\mathbf g_f=F^{-T}\mathbf g_s=\frac{1}{d_s}\left(\mathbf z-\chi\,\mathbf n\right),\qquad \chi=\frac{b_z}{1+\mathbf b\cdot\mathbf n},\quad b_z=\mathbf b\cdot\mathbf z . \tag{5}$$

The reciprocal vectors of film and substrate differ by a vector along $\mathbf n$. The film normal therefore lies in the plane of $\mathbf z$ and $\mathbf n$, whatever the direction of $\mathbf b$.

With (1), the components of $\mathbf g_f$ are

$$\mathbf g_f\cdot\mathbf z=\frac{1-\chi\cos\alpha}{d_s},\qquad \mathbf g_f\cdot\mathbf e=-\frac{\chi\sin\alpha}{d_s}.$$

Moving a distance $p$ along $\mathbf z$ must raise $m$ by one, so $1/p=\mathbf g_f\cdot\mathbf z$. Definition (2) gives

$$\varepsilon_\perp=\frac{1}{1-\chi\cos\alpha}-1=\frac{\chi\cos\alpha}{1-\chi\cos\alpha}.$$

By the sign convention, $\tan\tau=-(\mathbf g_f\cdot\mathbf e)/(\mathbf g_f\cdot\mathbf z)$, so

$$\tan\tau=\frac{\chi\sin\alpha}{1-\chi\cos\alpha}=\varepsilon_\perp\tan\alpha ,$$

which is (3). No smallness of $\alpha$ or of the strain was used; the derivation needs only $1+\mathbf b\cdot\mathbf n>0$, so that the lattice is not inverted, and $1-\chi\cos\alpha>0$, so that the tilt stays below $90^\circ$. A sideways shear enters through $p$ alone.

**Form for measured spacings.** A diffraction experiment yields $d_f=1/|\mathbf g_f|$. By (5), $\mathbf g_f$ and $\mathbf g_s$ have equal components in the surface. The angle between $\mathbf g_f$ and $\mathbf n$ is $\alpha+\tau$, so

$$\frac{\sin(\alpha+\tau)}{d_f}=\frac{\sin\alpha}{d_s}. \tag{6}$$

This agrees with (3): since $1/p=\mathbf g_f\cdot\mathbf z=\cos\tau/d_f$, insert $d_f=p\cos\tau$, expand the sine, and divide by $\cos\alpha\cos\tau$ to get $\tan\alpha+\tan\tau=(p/d_s)\tan\alpha$. Using $d_f$ in place of $p$ in (2) multiplies the ratio to $d_s$ by $\cos\tau\approx1-\tau^2/2$. The relative change of $\varepsilon_\perp$ is then about $-\tfrac12\tau\tan\alpha$, with $\tau$ in radians, which is negligible for a miscut of a few degrees and a tilt well below a degree.

## Elasticity: predicting the mismatch

Let the film be cubic, with axes parallel to those of the substrate when unstrained, and with misfit $f=(a_f-a_s)/a_s$ between the unstrained lattice constants. To first order in $f$ and $\mathbf b$, the elastic strain measured from the unstrained film is

$$e=\tfrac12\left(\mathbf b\,\mathbf n^T+\mathbf n\,\mathbf b^T\right)-fI .$$

The free surface requires zero mean traction, $\sigma\mathbf n=0$. For a cubic crystal a dilation $fI$ produces the stress $f(C_{11}+2C_{12})I$. With $K=C_{11}+2C_{12}$, the condition becomes

$$\Gamma\,\mathbf b=fK\,\mathbf n,\qquad \Gamma_{ik}=\sum_{jl}C_{ijkl}n_jn_l . \tag{7}$$

In the cubic axes,

$$\Gamma_{ik}=(C_{12}+C_{44})n_in_k+\left[C_{44}+(C_{11}-C_{12}-2C_{44})n_i^2\right]\delta_{ik}.$$

Without miscut, $\mathbf n=\mathbf z$, the only nonzero component is $b_z=fK/C_{11}$. The perpendicular mismatch of the flat film is therefore

$$\varepsilon_0=f\left(1+\frac{2C_{12}}{C_{11}}\right). \tag{8}$$

It exceeds $f$ in size, for positive $C_{12}$, because a film squeezed in the plane expands along the normal.

**Correction for the miscut.** Write $s_\alpha=\sin\alpha$, $c_\alpha=\cos\alpha$ and $D=C_{11}-C_{12}-C_{44}$. For any azimuth of $\mathbf e$,

$$\Gamma_{zz}=C_{11}-(C_{11}-C_{44})s_\alpha^2,\quad \Gamma_{ez}=(C_{12}+C_{44})s_\alpha c_\alpha,\quad \Gamma_{ee}=C_{44}+O(s_\alpha^2).$$

The component of $\mathbf b$ perpendicular to both $\mathbf e$ and $\mathbf z$ is of order $s_\alpha^3$ and drops out at the order needed. The $\mathbf e$ component of (7), with $b_z\approx fK/C_{11}$, gives

$$C_{44}b_e=fKs_\alpha\left(1-\frac{C_{12}+C_{44}}{C_{11}}\right)\quad\Rightarrow\quad b_e=\frac{fKD}{C_{11}C_{44}}\,s_\alpha .$$

The $\mathbf z$ component is $\Gamma_{zz}b_z=fKc_\alpha-\Gamma_{ez}b_e$. Dividing by $\Gamma_{zz}$ and keeping terms to $s_\alpha^2$,

$$b_z=\varepsilon_0\left[1-\frac{s_\alpha^2}{2}+\left(1-\frac{C_{44}}{C_{11}}\right)s_\alpha^2-\frac{(C_{12}+C_{44})D}{C_{11}C_{44}}s_\alpha^2\right].$$

Multiplying numerator and denominator of $\tan\tau=\chi s_\alpha/(1-\chi c_\alpha)$ by $1+\mathbf b\cdot\mathbf n$, and using $\mathbf b\cdot\mathbf n=b_es_\alpha+b_zc_\alpha$, gives

$$\tan\tau=\frac{b_zs_\alpha}{1+b_es_\alpha}. \tag{9}$$

At first order in $f$ the denominator is 1. With $s_\alpha=c_\alpha\tan\alpha$ and $c_\alpha\approx1-s_\alpha^2/2$,

$$\tan\tau\approx\varepsilon_0\tan\alpha\,(1-\kappa\sin^2\alpha),\qquad \kappa=\frac{C_{44}}{C_{11}}+\frac{(C_{12}+C_{44})D}{C_{11}C_{44}}. \tag{10}$$

The azimuth does not enter at this order. In an isotropic film $C_{11}-C_{12}=2C_{44}$, so $D=C_{44}$ and $\kappa=1$. There $\mathbf b$ is parallel to $\mathbf n$, and $b_zs_\alpha=\varepsilon_0\tan\alpha\cos^2\alpha$.

**Procedure.** Given $\alpha$, the azimuth, $f$ and the elastic constants: form $\mathbf n$ from (1), solve the three linear equations (7), and insert $\mathbf b$ in (9). For small miscut, (8) and (3) suffice, with (10) as the measure of the error due to the miscut.

## From steps to a uniform tilt

The height gain arises at the steps, so planes close to the interface are jogged. A two-dimensional spring model shows how they straighten. Film atoms form a square lattice with springs of stiffness 2 to nearest neighbours and 1 along diagonals, in arbitrary units. All rest lengths are 1.0 % longer than the corresponding substrate distances. The rigid substrate steps down by one layer every 12 columns, so $\tan\alpha=1/12$, and the film has 48 layers. The energy was minimized by Gauss–Newton iteration.

For nearest-neighbour stiffness $k_1$ and diagonal stiffness $k_2$, the energy per cell at small strain, with unit lattice constant, is

$$\tfrac12k_1(e_{xx}^2+e_{zz}^2)+\tfrac12k_2\left[(e_{xx}+e_{zz})^2+4e_{xz}^2\right].$$

Hence $C_{11}=k_1+k_2=3$ and $C_{12}=C_{44}=k_2=1$, which is isotropic. In two dimensions a flat film has $\varepsilon_0=f(1+C_{12}/C_{11})=1.333\,\%$, and the simple formula predicts the slope $0.01333/12=1.111\times10^{-3}$.

The relaxed mid-film slope is $1.103\times10^{-3}$, lower by 0.7 %. This is the isotropic correction $\sin^2\alpha=1/145$. With the misfit reversed the slope is $-1.104\times10^{-3}$.

The ripple, defined as the largest minus the smallest local slope along a row within one terrace length, divided by the mean slope at mid-film, falls from the interface to mid-film. Rows are counted from the upper terrace:

| Row | Height in terrace lengths | Ripple |
|---|---|---|
| 1 | 0.08 | 4.5 |
| 6 | 0.5 | 0.55 |
| 12 | 1 | 0.04 |
| 24 | 2 | 0.0003 |

The free surface is stepped as well, and the ripple grows again towards it: it is 0.05 at row 36 and 5 at row 47. In this model the planes are therefore nearly straight only where they are at least about one terrace length from both the interface and the free surface. In a thinner model film of 21 layers, or 1.75 terrace lengths, the mid-film slope over one terrace length lies 0.2 % to 1.2 % below the simple formula, depending on the column where the terrace length starts, and the ripple there is about 0.1. Equation (3) describes the mean slope of planes away from both surfaces of the film; it should not be applied to the local lattice direction beside a step.

## Worked example: a strained film on InP

Consider a zinc-blende alloy film on InP(001), with the miscut $2.0^\circ$ towards [110]. The inputs $a_s=0.587$ nm and $C_{11},C_{12},C_{44}=100,56,46$ GPa are set for this example and only resemble those of InP; the elastic constants are also used for the film. The misfit $f=0.50\,\%$ and the thickness $h=15$ nm are chosen.

The steps are taken as one monolayer high, $s=a_s/2=0.2935$ nm. With $\tan\alpha=0.03492$,

$$L=\frac{0.2935}{0.03492}=8.40\ \text{nm},\qquad \varepsilon_0=0.0050\,(1+1.12)=1.06\,\% .$$

Each step raises a film plane by $0.0106\times0.2935$ nm $=3.1$ pm. The tilt follows from

$$\tan\tau=0.0106\times0.03492=3.70\times10^{-4},\qquad \tau=0.0212^\circ=76\ \text{arcsec}.$$

The film normal turns away from the surface normal. The film is only 1.8 terrace lengths thick, so this value is the mean tilt expected near mid-film; closer to the interface or the free surface the planes are rippled. At the same misfit, a miscut of $0.1^\circ$ would give about one twentieth of this, near 4 arcsec, but only as an average over many terraces. The terrace length would be 168 nm, far more than the film thickness, so the planes would not settle to a uniform tilt anywhere in the film.

**Corrections within the coherent model.** Equation (10) gives $\kappa=0.46-0.044=0.416$, and hence a relative change of $-0.05\,\%$ from the miscut. To size the nonlinear terms, the zero-traction condition was also solved numerically with the finite (Green–Lagrange) strain and the same elastic constants. This lowers the tilt by a further 0.3 %. Third-order elastic constants are left out. They can change both the sign and the size of this correction, so the figure is not a bound on the full nonlinear effect. The two values computed here are smaller than the effect of uncertain elastic constants: by (8), a 5 % error in $C_{12}/C_{11}$ shifts the tilt by $0.05\times1.12/2.12=2.6\,\%$.

**Temperature.** Let the given misfit hold at 300 K, and let the film expand more than InP by a rough $1\times10^{-6}$ per kelvin. At a growth temperature of 900 K the misfit is then $0.50+0.06=0.56\,\%$. With the elastic ratio held fixed, the tilt is 86 arcsec, 12 % more than at 300 K.

**Finite wafer.** For a 350 µm wafer the thickness ratio of film to wafer is $4\times10^{-5}$. This is the share of the misfit taken up by the substrate on average. If the wafer is free to bend, and film and wafer are equally stiff, the share at the interface is four times larger. Both can be ignored for the tilt relative to the substrate planes at the same spot. The bending itself, with curvature $6fh/H^2$ for wafer thickness $H$, turns film and substrate planes together by about 0.8 arcsec per millimetre along the wafer.

## Loss of coherence

**Onset.** Take a 60° dislocation with Burgers vector $\tfrac{a_s}{2}[101]$ and line along $[1\bar10]$. Its length is $b=0.415$ nm, its in-plane edge component is $b_\parallel=a_s/(2\sqrt2)=0.2075$ nm, and its component along $\mathbf z$ is $a_s/2=0.2935$ nm. The misfit stress drives the lengthening of such a line with the force $Mfhb_\parallel$, where $M=C_{11}+C_{12}-2C_{12}^2/C_{11}=93.3$ GPa. The opposing line tension is estimated from isotropic elasticity, with the core represented by the added 1:

$$Mfhb_\parallel=\frac{\mu b^2(1-\nu\cos^2 60^\circ)}{4\pi(1-\nu)}\left[\ln\frac hb+1\right].$$

With $\nu=C_{12}/(C_{11}+C_{12})=0.359$ and $\mu=M(1-\nu)/[2(1+\nu)]=22$ GPa, the numerical root is $h=22$ nm. The 15 nm film lies below it. With the growth-temperature misfit of 0.56 % the root is 19 nm, still above the film thickness. This is a rough threshold: using $C_{44}$ for $\mu$ would double the line tension and move the 300 K root to 54 nm, while leaving out the added 1 for the core would lower the two roots to 16 nm and 14 nm. The estimate therefore does not guarantee that the 15 nm film stays coherent at the growth temperature; the example assumes that it does.

**Tilt from dislocations.** Suppose a fraction $R$ of the misfit along [110] is relaxed by these dislocations. Their number per length is $Rf/b_\parallel$. If all have the same sign of $b_z$, each shifts the film planes by $a_s/2$ along $\mathbf z$, and the added slope has the size

$$\frac{Rf}{b_\parallel}\,\frac{a_s}{2}=\sqrt2\,Rf .$$

It equals the coherent tilt when $R=3.70\times10^{-4}/(\sqrt2\times0.0050)=5.2\,\%$. A few per cent of one-sided relaxation can therefore double or cancel the tilt. If both signs are equally frequent, this contribution averages to zero. Equal frequency cannot be taken for granted, because the miscut itself distinguishes the two signs: the edge component in the inclined surface is $b_\parallel\cos\alpha\pm(a_s/2)\sin\alpha$, so the driving forces differ by about $2\sqrt2\tan\alpha\approx10\,\%$, and the larger one acts on the sign whose slope opposes the coherent tilt.

**Two kinds of relaxation.** If the signs of $b_z$ are exactly balanced, each surface step still replaces a substrate block by film with the same number of planes and raises a film plane by $\varepsilon_\perp s$, while the dislocations add no mean slope. Formula (3) then remains valid to leading order, with $p$ the spacing of the relaxed film.

A different case is a relaxation that stretches the film's surface lattice uniformly by the factor $q$ without rotating it. Then $F=q(I+\mathbf b\,\mathbf n^T)$. The factor $q$ multiplies $p$ but turns no plane, so

$$\tan\tau=\left(\frac{p}{q\,d_s}-1\right)\tan\alpha . \tag{11}$$

For a half-relaxed film, $q=1.0025$, the finite-strain calculation gives $\tan\tau=1.84\times10^{-4}$, half the coherent value. Formula (3) with the spacing of this same film would give too large a tilt; the true value is 0.68 of it. The slopes differ by $(q-1)\tan\alpha$ to leading order. The difference comes from the dislocations: here their net Burgers vector lies along the inclined surface, so the size of its $\mathbf z$ component is $\tan\alpha$ times that of its $\mathbf e$ component. Since $b_z$ and $b_\parallel$ of one dislocation have the ratio $\sqrt2$ in size, this requires an excess of one sign of $b_z$ by the fraction $\tan\alpha/\sqrt2=2.5\,\%$ of the dislocations with line along $[1\bar10]$.

**Relation to real layers.** The formula (3) was derived for a coherent film, and coherence can be lost as the film grows: at fixed misfit, a layer well above the rough threshold of 22 nm can relax if dislocations are able to form and move. Suppose first that $\varepsilon_\perp$ is predicted from (8), with $\alpha$, the misfit and the temperature known. A measured tilt that departs from (3) by much more than the few per cent due to elastic constants is then a reason to measure the in-plane lattice constant as well. If instead $p$ is measured, the elastic constants do not enter (3), and in a film many terrace lengths thick any departure beyond the measuring error is such a reason. In a thinner film the rippled regions near the interface and the free surface can also cause a departure. Agreement with (3) alone does not prove coherence, since relaxation with balanced signs of $b_z$ leaves (3) valid to leading order when the measured $p$ is used.
